# Solution key: decay of random donor–acceptor pairs in GaP

**Question.** A GaP crystal at 1.6 K contains sulfur donors and a much smaller concentration of carbon acceptors. A short excitation leaves every donor and acceptor neutral at $t=0$. A neutral acceptor then recombines with the electron of a neutral donor at distance $r$ at the rate $W(r)=W_0e^{-2r/a}$.

(a) Find the probability $Q(t)$ that an acceptor is still neutral.
(b) Find its behaviour at long times.
(c) Find how the emission moves in separation and in photon energy.
(d) Evaluate the results for a model crystal.

## Premises

1. Donors are placed independently and uniformly in a continuum, with concentration $N$.
2. The acceptor concentration tends to zero at fixed $N$. Each acceptor can then be treated alone, with all its surrounding donors neutral until it recombines.
3. Pair recombination is the sole process: there is no thermal release, retrapping or hopping. The temperature enters through this premise.
4. Each recombination emits one photon, without phonons, into a line of zero width. Its energy is
$$h\nu(r)=h\nu_\infty+\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r}.$$
The Coulomb term is positive because the attraction between the ionised donor and acceptor lowers the energy of the final state.

Throughout, $\ln$ is the natural logarithm, and
$$\tau=W_0t,\qquad L=\ln\tau,\qquad x=\frac{2r}{a},\qquad \eta=\frac{\pi}{6}Na^3 .$$

## (a) Survival probability

**One arrangement of donors.** For donors at distances $r_1,\dots,r_M$, the rates of the competing recombinations add. The acceptor therefore survives with probability
$$\exp\Big[-t\sum_i W(r_i)\Big]=\prod_i e^{-W(r_i)t}.$$

**Average over arrangements.** Put $M=NV$ donors in a sphere of volume $V$ centred on the acceptor. Their positions are independent, so the average of the product is the product of the averages:
$$Q_V(t)=\left[\frac1V\int_V e^{-Wt}\,d^3r\right]^M=\left[1-\frac{J_V}{V}\right]^{NV},\qquad J_V=\int_V\left(1-e^{-Wt}\right)d^3r .$$

Since $0\le1-e^{-y}\le y$ for $y\ge0$, $J_V$ is bounded by $t\int W\,d^3r=\pi a^3W_0t$. It increases with $V$, and so converges to a finite $J$ as $V\to\infty$. Hence $NV\ln(1-J_V/V)\to-NJ$, and
$$\boxed{Q(t)=\exp\left[4\pi N\int_0^\infty\left(e^{-W(r)t}-1\right)r^2\,dr\right]}$$

## (b) Long times

**Scaling.** With $r=ax/2$, the prefactor is $4\pi N(a/2)^3=3\eta$. Thus
$$-\ln Q=\eta F(\tau),\qquad F(\tau)=3\int_0^\infty x^2\left[1-\exp(-\tau e^{-x})\right]dx .$$

**Integration by parts.** The boundary term $x^3[1-\exp(-\tau e^{-x})]$ vanishes at both ends. The derivative of the bracket is $-\tau e^{-x}\exp(-\tau e^{-x})$, so
$$F=\int_0^\infty x^3\,\tau e^{-x}\exp(-\tau e^{-x})\,dx .$$
Substitute $u=\tau e^{-x}$, for which $x=L-\ln u$ and $dx=-du/u$:
$$F=\int_0^\tau(L-\ln u)^3e^{-u}\,du .$$

**Splitting the integral.** Extend the upper limit to infinity and subtract the added part. This gives $F=P(L)+R(\tau)$, where
$$P(L)=\int_0^\infty(L-\ln u)^3e^{-u}\,du,\qquad R(\tau)=\int_\tau^\infty\ln^3\left(\frac u\tau\right)e^{-u}\,du .$$
For $u\ge\tau$, $0\le\ln(u/\tau)\le(u-\tau)/\tau$. Therefore
$$0<R(\tau)\le\frac{6e^{-\tau}}{\tau^3}.$$

**Evaluation of $P$.** For $|s|<1$,
$$\int_0^\infty e^{s(L-\ln u)}e^{-u}\,du=e^{sL}\,\Gamma(1-s).$$
The third derivative with respect to $s$ at $s=0$ is $P$. The expansion of the gamma function, with Euler's constant $\gamma$, gives
$$\ln\left[e^{sL}\Gamma(1-s)\right]=As+\frac{\pi^2}{12}s^2+\frac{\zeta(3)}{3}s^3+\dots,\qquad A=L+\gamma .$$
In the exponential of this series, the coefficient of $s^3$ is $A^3/6+\pi^2A/12+\zeta(3)/3$. Multiplication by $3!$ gives
$$P(L)=(L+\gamma)^3+\frac{\pi^2}{2}(L+\gamma)+2\zeta(3).$$

**Result.** For every $t>0$,
$$-\ln Q=\frac{\pi}{6}Na^3\left[P(\ln W_0t)+R(W_0t)\right].$$
As $t\to\infty$, $P/L^3\to1$ and $R\to0$, so
$$\boxed{-\ln Q(t)\sim\frac{\pi}{6}Na^3\ln^3(W_0t)}$$

The sign $\sim$ means that the ratio of the two sides tends to one. It applies to the logarithm of $Q$, not to $Q$ itself. The difference $P-L^3$ grows as $3\gamma L^2$, so $Q$ divided by $\exp(-\eta L^3)$ tends to zero at fixed $\eta>0$. The full polynomial $P$ is therefore needed for the value of $Q$.

## (c) Motion of the emission

**Distribution over separations.** Any of the $M$ donors may lie in the shell from $r$ to $r+dr$, each with probability $4\pi r^2dr/V$. The pair emits at the rate $W$ if it has survived its own recombination and that with the other $M-1$ donors. In the limit $V\to\infty$, the emission rate per acceptor and unit separation is
$$S_r(r,t)=4\pi N r^2\,W(r)e^{-W(r)t}\,Q(t).$$
Its integral over $r$ is $-dQ/dt$, as differentiation of the result of part (a) confirms.

**Distribution over energies.** Let $E=h\nu-h\nu_\infty$. Since $E\propto1/r$, $|dr/dE|\propto r^2$. The spectrum per unit energy is therefore proportional to $r^4We^{-Wt}$.

**Maxima.** Both cases are contained in $r^nWe^{-Wt}$, with $n=2$ per unit separation and $n=4$ per unit energy. The value $n=0$ describes the factor $We^{-Wt}$ alone. Because $dW/dr=-2W/a$,
$$\frac{d}{dr}\ln\left(r^nWe^{-Wt}\right)=\frac nr-\frac2a(1-Wt).$$
This vanishes when $Wt=1-na/(2r)$. In scaled form, the condition is
$$x_n+\ln\left(1-\frac{n}{x_n}\right)=L .$$

For $n>0$, the logarithmic derivative is positive at $x\le n$, so no maximum lies there. For $x>n$, the left side of the condition rises from $-\infty$ to $\infty$, since its derivative is $1+n/[x(x-n)]>0$. There is thus one root. The logarithmic derivative is positive below it and negative above it, so the root is the maximum. For $n=0$ and $\tau>1$, the maximum is at $x_0=L$.

For $n>0$, the condition also gives $x_n>L$. As $t\to\infty$, $x_n\to\infty$ and $x_n-L=-\ln(1-n/x_n)\to0$. Hence all three maxima approach
$$\boxed{r_t=\frac a2\ln(W_0t)}$$
The emission moves to more distant pairs, and its Coulomb energy falls.

## (d) Numerical illustration

The model crystal has the assumed parameters $N=$ 2 × 10¹⁷ cm⁻³, $a=$ 2 nm and $W_0=$ 10⁶ s⁻¹. The static dielectric constant of GaP is $\varepsilon_r=$ 11.1 (300 K, compiled value, Ioffe Institute). It is assumed to hold at 1.6 K as well.

These parameters give $\eta=$ 8.38 × 10⁻⁴. At both times below, $R$ is less than 10⁻¹² and is omitted. The survival probability is then $Q=e^{-\eta P(L)}$. The spectral maximum follows from the condition of part (c) with $n=4$, as $r_E=ax_4/2$.

| Quantity | 1 ms after excitation | 1 s after excitation |
|---|---:|---:|
| $L=\ln(W_0t)$ | 6.91 | 13.8 |
| $Q=e^{-\eta P(L)}$ | 0.681 | 0.0774 |
| Leading form $e^{-\eta L^3}$ | 0.759 | 0.110 |
| $r_t=(a/2)L$ (nm) | 6.91 | 13.8 |
| Spectral maximum $r_E$ (nm) | 7.65 | 14.1 |
| Coulomb energy at $r_E$ (meV) | 17.0 | 9.17 |

**Answer.** Between the two times, the neutral fraction of acceptors in the model falls from 0.681 to 0.0774, and the maximum of the pair band moves down by 7.79 meV.